# Zero Jacobian determinant and the hysteresis folds of reactive sputtering: a numerical check

```python
"""Reactive sputtering: zero Jacobian determinant and flow-hysteresis folds.

Result under test: on the steady curve Q(p) at fixed feed flow Q,
    det(-J3) = kt*ks*Q'(p)/C     and     det(J2) = kt*Q'(p)/C,
so the determinant is zero exactly where Q'(p)=0. This is a fold if Q'' != 0.
p: reactive-gas pressure; theta: target coverage; theta_c: collector coverage;
J3: Jacobian for (p, theta, theta_c); J2: the same with theta_c slaved;
C=V/(kB*T); kt, ks: relaxation rates of target and collector coverage.
SI units inside, except that the dynamical state holds p in mPa.
"""
import numpy as np
from scipy.constants import k as kB, e, pi, atomic_mass, atm, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

SCCM = 1e-6 * atm / (kB * zero_Celsius) / 60      # molecules per second
MASS = 28.0 * atomic_mass                         # N2, rounded mass number
base = dict(T=300.0, V=0.05, S=0.05, At=0.02, Ac=0.30, I=2.0,
            Ym=0.5, Yc=0.1, alpha=0.5, alpha_c=0.5, N=1e19,
            zones=[(1.0, 1.0)], returned=0.0)
P_AR = 0.5                                        # Pa, argon pressure


def flux_per_pa(q):
    return 1 / np.sqrt(2 * pi * MASS * kB * q["T"])


def steady(p, q):
    """Steady feed flow and coverages; zones are (area, current) fractions."""
    flux = p * flux_per_pa(q)
    metal = compound = uptake = 0.0
    for area, current in q["zones"]:
        gain = 2 * q["alpha"] * flux * area * q["At"]
        ions = current * q["I"] / e
        theta = gain / (gain + ions * q["Yc"])
        metal = metal + ions * q["Ym"] * (1 - theta)
        compound = compound + ions * q["Yc"] * theta
        uptake = uptake + gain * (1 - theta) / 2
    hit = 2 * q["alpha_c"] * flux * q["Ac"]
    back = q["returned"] * compound               # N atoms returned to gas
    theta_c = (hit + compound - back) / (hit + compound + metal)
    uptake = uptake + hit * (1 - theta_c) / 2 - back / 2
    return q["S"] * p / (kB * q["T"]) + uptake, theta, theta_c


def flow(p, q):
    return steady(p, q)[0]


def slope(p, q):
    """dQ/dp by complex step, free of subtraction error."""
    return np.imag(flow(p + 1e-20j, q)) / 1e-20


def rates(y, feed, q):
    """Time derivatives of (p in mPa, theta, theta_c), uniform target."""
    p, theta, theta_c = y[0] * 1e-3, y[1], y[2]
    flux = p * flux_per_pa(q)
    ions = q["I"] / e
    compound, metal = ions * q["Yc"] * theta, ions * q["Ym"] * (1 - theta)
    on_target = q["alpha"] * flux * (1 - theta)
    on_collector = q["alpha_c"] * flux * (1 - theta_c)
    dp = (kB * q["T"] / q["V"]) * (feed - q["S"] * p / (kB * q["T"])
         - on_target * q["At"] - on_collector * q["Ac"])
    dtheta = (2 * on_target - compound / q["At"]) / q["N"]
    dtheta_c = (2 * on_collector + (compound * (1 - theta_c)
                - metal * theta_c) / q["Ac"]) / q["N"]
    return np.array([1e3 * dp, dtheta, dtheta_c])


def state(p, q):
    _, theta, theta_c = steady(p, q)
    return np.array([1e3 * p, theta, theta_c])


def jac3(p, q):
    """Central differences; exact as rates are linear in each variable."""
    y, feed = state(p, q), flow(p, q)
    J = np.zeros((3, 3))
    for i, h in enumerate((0.1 * y[0], 0.1, 0.1)):
        d = np.zeros(3)
        d[i] = h
        J[:, i] = (rates(y + d, feed, q) - rates(y - d, feed, q)) / (2 * h)
    return J


def slaved_rates(y, feed, q):
    """Collector coverage from its own balance at the given p and theta."""
    at0 = rates([y[0], y[1], 0.0], feed, q)[2]
    at1 = rates([y[0], y[1], 1.0], feed, q)[2]
    return rates([y[0], y[1], at0 / (at0 - at1)], feed, q)[:2]


def jac2(p, q):
    y, feed = state(p, q)[:2], flow(p, q)
    J = np.zeros((2, 2))
    for i, h in enumerate((1e-5 * y[0], 1e-5)):
        d = np.zeros(2)
        d[i] = h
        J[:, i] = (slaved_rates(y + d, feed, q)
                   - slaved_rates(y - d, feed, q)) / (2 * h)
    return J


def relaxation(p, q):
    _, theta, _ = steady(p, q)
    flux, ions = p * flux_per_pa(q), q["I"] / e
    kt = (2 * q["alpha"] * flux + ions * q["Yc"] / q["At"]) / q["N"]
    ks = (2 * q["alpha_c"] * flux + ions * (q["Yc"] * theta
          + q["Ym"] * (1 - theta)) / q["Ac"]) / q["N"]
    return kt, ks


def det3(p, q):
    return np.linalg.det(-jac3(p, q))


GRID = np.logspace(-6, 0, 4001)


def folds(q):
    s = slope(GRID, q)
    where = np.nonzero(s[:-1] * s[1:] < 0)[0]
    return [brentq(slope, GRID[i], GRID[i + 1], args=(q,), xtol=1e-15)
            for i in where]


C = base["V"] / (kB * base["T"])

# Steady curve satisfies the dynamics and the film-composition balance.
for p in (3e-4, 2e-3, 5e-3, 4e-2):
    Q, th, thc = steady(p, base)
    residual = rates(state(p, base), Q, base)
    assert np.all(np.abs(residual) < 1e-8)
    arriving = base["I"] / e * (base["Yc"] * th + base["Ym"] * (1 - th))
    film = base["S"] * p / (kB * base["T"]) + thc * arriving / 2
    assert np.isclose(Q, film, rtol=1e-11)

# Determinant identities, structure of J, and stability along the curve.
for p in np.logspace(-4, -0.5, 60):
    J, (kt, ks) = jac3(p, base), relaxation(p, base)
    assert np.isclose(np.linalg.det(-J), kt * ks * slope(p, base) / C,
                      rtol=1e-6, atol=1e-8)
    J2 = jac2(p, base)
    assert np.isclose(np.linalg.det(J2), kt * slope(p, base) / C,
                      rtol=1e-4, atol=1e-5)
    assert np.trace(J2) < 0 and J2[0, 1] > 0 and J2[1, 0] > 0
    assert np.all(J - np.diag(np.diag(J)) > -1e-9)
    ev = np.linalg.eigvals(J)
    lead = ev[np.argmax(ev.real)]
    assert abs(lead.imag) < 1e-9
    assert np.sign(lead.real) == -np.sign(slope(p, base))
    fixed_p = np.sort(np.linalg.eigvals(J[1:, 1:]).real)
    assert np.allclose(fixed_p, np.sort([-kt, -ks]), rtol=1e-7)

# Folds: zeros of the determinant against extrema of the feed flow.
scan = np.logspace(-5, -0.3, 300)
dets = np.array([det3(p, base) for p in scan])
brackets = np.nonzero(dets[:-1] * dets[1:] < 0)[0]
assert len(brackets) == 2
pf = [brentq(det3, scan[i], scan[i + 1], args=(base,), xtol=1e-14)
      for i in brackets]
for i, p, sign in zip(brackets, pf, (-1, 1)):
    ext = minimize_scalar(lambda u: sign * flow(np.exp(u), base) / SCCM,
                          bounds=(np.log(scan[i - 3]), np.log(scan[i + 4])),
                          method="bounded", options={"xatol": 1e-10})
    assert np.isclose(np.exp(ext.x), p, rtol=1e-5)
Qf = [flow(p, base) for p in pf]
curv = [(slope(p * 1.0001, base) - slope(p * 0.9999, base)) / (2e-4 * p)
        for p in pf]
assert curv[0] < 0 < curv[1] and Qf[0] > Qf[1]


def on_branch(feed, metallic):
    lo, hi = (1e-8, pf[0]) if metallic else (pf[1], 10.0)
    return brentq(lambda p: (flow(p, base) - feed) / SCCM, lo, hi, xtol=1e-15)


# Nonlinear time integration: jumps occur only after a fold is crossed.
for start, factor, fold, from_metal, to_metal in (
        (0.99, 0.995, 0, True, True), (0.99, 1.005, 0, True, False),
        (1.01, 1.005, 1, False, False), (1.01, 0.995, 1, False, True)):
    y0 = state(on_branch(start * Qf[fold], from_metal), base)
    feed = factor * Qf[fold]
    run = solve_ivp(lambda t, y: rates(y, feed, base), (0, 3000), y0,
                    method="Radau", rtol=1e-7, atol=1e-9)
    assert run.success
    assert np.isclose(run.y[0, -1], 1e3 * on_branch(feed, to_metal), rtol=1e-3)

# Square-root slowing near both folds, against directly computed eigenvalues.
for n, metallic in ((0, True), (1, False)):
    J, (kt, ks) = jac3(pf[n], base), relaxation(pf[n], base)
    minors = (np.trace(J) ** 2 - np.trace(J @ J)) / 2
    offset = 1e-6 * Qf[n]
    law = kt * ks / (C * minors) * np.sqrt(2 * abs(curv[n]) * offset)
    near = on_branch(Qf[n] + (-offset if metallic else offset), metallic)
    direct = -np.max(np.linalg.eigvals(jac3(near, base)).real)
    assert np.isclose(direct, law, rtol=0.02)

# Critical pumping speed: determinant zero, yet no turning back of the flow.
no_pump = dict(base, S=0.0)
i = np.argmin(slope(GRID, no_pump))
steepest = minimize_scalar(lambda u: slope(np.exp(u), no_pump) / 1e20,
                           bounds=(np.log(GRID[i - 2]), np.log(GRID[i + 2])),
                           method="bounded", options={"xatol": 1e-10})
pc = np.exp(steepest.x)
Sc = -kB * base["T"] * slope(pc, no_pump)
cusp = dict(base, S=Sc)
Jc = jac3(pc, cusp)
assert abs(np.linalg.det(Jc)) < 1e-7 * abs(np.prod(np.diag(Jc)))
assert np.all(np.diff(flow(GRID, cusp)) > 0)
assert len(folds(dict(base, S=0.99 * Sc))) == 2
assert len(folds(dict(base, S=1.01 * Sc))) == 0

# Fold flow and fold pressure are proportional to the ion current.
gamma = 0.1
electron = dict(base, I=base["I"] / (1 + gamma))
assert np.allclose(np.array(folds(electron)) * (1 + gamma), pf, rtol=1e-6)
assert np.allclose([flow(p, electron) * (1 + gamma) for p in folds(electron)],
                   Qf, rtol=1e-8)

print("Ti target in Ar/N2, TiN film; round model parameters")
print(f"gas temperature {base['T']:.0f} K; volume {base['V']*1e3:.0f} L; "
      f"pumping speed {base['S']*1e3:.0f} L/s")
print(f"target area {base['At']*1e4:.0f} cm2; collector {base['Ac']*1e4:.0f} cm2")
print(f"ion current {base['I']:.1f} A; density "
      f"{base['I']/base['At']*0.1:.1f} mA/cm2")
print(f"yields: metal {base['Ym']:.2f}, compound {base['Yc']:.2f} per ion")
print(f"sticking: target {base['alpha']:.2f}, collector {base['alpha_c']:.2f}")
print(f"site density {base['N']*1e-4:.1e} cm^-2; argon {P_AR*1e3:.0f} mPa")
print(f"N2 flux per pressure {flux_per_pa(base)*1e-7:.3e} cm^-2 s^-1 mPa^-1")
print(f"1 sccm = {SCCM:.4e} molecules/s")
for n, name in enumerate(("upper-flow fold", "lower-flow fold")):
    _, th, thc = steady(pf[n], base)
    kt, ks = relaxation(pf[n], base)
    ev = np.sort(np.linalg.eigvals(jac3(pf[n], base)).real)
    pumped = base["S"] * pf[n] / (kB * base["T"]) / SCCM
    print(f"{name}: p {pf[n]*1e3:.4f} mPa; Q {Qf[n]/SCCM:.4f} sccm")
    print(f"  target coverage {th:.4f}; collector coverage {thc:.4f}")
    print(f"  pumped flow {pumped:.4f} sccm; surface uptake "
          f"{Qf[n]/SCCM-pumped:.4f} sccm")
    print(f"  kt {kt:.3f} s^-1; ks {ks:.3f} s^-1")
    print(f"  nonzero eigenvalues {ev[0]:.3f}, {ev[1]:.3f} s^-1")
    print(f"  Q'' {curv[n]/SCCM*1e-6:.5f} sccm/mPa^2")
    print(f"  N2/Ar pressure ratio {100*pf[n]/P_AR:.2f} %")
print(f"hysteresis width {(Qf[0]-Qf[1])/SCCM:.4f} sccm")
for p in (1e-3, 5e-3, 4e-2):
    kt, ks = relaxation(p, base)
    lead = np.max(np.linalg.eigvals(jac3(p, base)).real)
    print(f"p {p*1e3:.0f} mPa: Q {flow(p, base)/SCCM:.4f} sccm; "
          f"Q' {slope(p, base)/SCCM*1e-3:.5f} sccm/mPa")
    print(f"  det(-J3) {det3(p, base):.4f}; kt*ks*Q'/C "
          f"{kt*ks*slope(p, base)/C:.4f} s^-3; leading rate {lead:.4f} s^-1")
p99 = on_branch(0.99 * Qf[0], True)
full = np.max(np.linalg.eigvals(jac3(p99, base)).real)
slaved = np.max(np.linalg.eigvals(jac2(p99, base)).real)
print(f"1 % below upper fold flow: p {p99*1e3:.4f} mPa")
print(f"  slow rate: three states {full:.4f}, slaved {slaved:.4f} s^-1")
print(f"critical pumping speed {Sc*1e3:.2f} L/s at p {pc*1e3:.4f} mPa, "
      f"Q {flow(pc, cusp)/SCCM:.4f} sccm")

implant = base["I"] / e / base["At"] / (flux_per_pa(base) * P_AR)
print(f"implantation adds {implant:.4f} to target sticking")
print("Fold flows with one neglected effect included (sccm):")
for name, q in (
        ("N2-ion implantation", dict(base, alpha=base["alpha"] + implant)),
        (f"secondary electrons, yield {gamma:.1f}", electron),
        ("gas at 450 K", dict(base, T=450.0)),
        ("80 % of current on 40 % of area",
         dict(base, zones=[(0.4, 0.8), (0.6, 0.2)])),
        ("half of sputtered N returns to gas", dict(base, returned=0.5))):
    values = ", ".join(f"{flow(p, q)/SCCM:.4f}" for p in folds(q))
    print(f"  {name}: {values or 'no fold'}")
print("every check passed")
```

Printed output:

```
Ti target in Ar/N2, TiN film; round model parameters
gas temperature 300 K; volume 50 L; pumping speed 50 L/s
target area 200 cm2; collector 3000 cm2
ion current 2.0 A; density 10.0 mA/cm2
yields: metal 0.50, compound 0.10 per ion
sticking: target 0.50, collector 0.50
site density 1.0e+15 cm^-2; argon 500 mPa
N2 flux per pressure 2.875e+15 cm^-2 s^-1 mPa^-1
1 sccm = 4.4780e+17 molecules/s
upper-flow fold: p 1.5931 mPa; Q 3.7238 sccm
  target coverage 0.4232; collector coverage 0.7985
  pumped flow 0.0429 sccm; surface uptake 3.6808 sccm
  kt 10.821 s^-1; ks 5.956 s^-1
  nonzero eigenvalues -91.118, -12.364 s^-1
  Q'' -0.56674 sccm/mPa^2
  N2/Ar pressure ratio 0.32 %
lower-flow fold: p 18.6716 mPa; Q 2.4700 sccm
  target coverage 0.8958; collector coverage 0.9960
  pumped flow 0.5033 sccm; surface uptake 1.9667 sccm
  kt 59.918 s^-1; ks 54.266 s^-1
  nonzero eigenvalues -59.546, -59.546 s^-1
  Q'' 0.00252 sccm/mPa^2
  N2/Ar pressure ratio 3.73 %
hysteresis width 1.2537 sccm
p 1 mPa: Q 3.5626 sccm; Q' 0.68979 sccm/mPa
  det(-J3) 1033.4671; kt*ks*Q'/C 1033.4671 s^-3; leading rate -0.7701 s^-1
p 5 mPa: Q 3.0897 sccm; Q' -0.15776 sccm/mPa
  det(-J3) -1845.0878; kt*ks*Q'/C -1845.0878 s^-3; leading rate 1.9580 s^-1
p 40 mPa: Q 2.7576 sccm; Q' 0.02023 sccm/mPa
  det(-J3) 10508.9236; kt*ks*Q'/C 10508.9236 s^-3; leading rate -0.7374 s^-1
1 % below upper fold flow: p 1.2727 mPa
  slow rate: three states -0.4031, slaved -1.9240 s^-1
critical pumping speed 470.13 L/s at p 2.9041 mPa, Q 4.1601 sccm
implantation adds 0.0434 to target sticking
Fold flows with one neglected effect included (sccm):
  N2-ion implantation: 3.6609, 2.4283
  secondary electrons, yield 0.1: 3.3852, 2.2455
  gas at 450 K: 3.7159, 2.3723
  80 % of current on 40 % of area: 3.9702, 2.7473
  half of sputtered N returns to gas: 3.6559, 2.4632
every check passed
```
